**Isothermal and isolated response of a biased tunnelling dipole**

For bias $\varepsilon$, tunnel splitting $\Delta$, gap $E=\sqrt{\varepsilon^2+\Delta^2}$, dipole $p$ and $\beta=1/kT$, the isolated Kubo susceptibility is $\chi_K=2p^2\Delta^2\tanh(\beta E/2)/E^3$. The isothermal one is larger by the population term $\delta\chi=\beta p^2(\varepsilon/E)^2\,\mathrm{sech}^2(\beta E/2)$. For four parameter sets, the program asserts these formulas against finite differences of Gibbs averages, an imaginary-time correlation integral, damped commutator integrals and the variance of the time-averaged dipole. For the example's parameters, it propagates the density matrix and asserts that a slow ramp leaves the populations unchanged and gives $\chi_K$, and that a bath restores $\delta\chi$ as a Debye term at two drive frequencies. It also asserts that the constant-entropy slope equals $\chi_K$ for one dipole and the isothermal value for a mirror pair with biases $\pm\varepsilon$. For $\varepsilon=30$ µeV, $\Delta=20$ µeV, $p=0.05\,e\,$nm and $T=0.2$ K, the output gives 33.3 (isolated), 39.3 (population term) and 72.6 (isothermal) $e\,$nm²/V. The remaining lines give the temperature dependence, the response at three frequencies and the sizes of neglected effects.

## Numerical check

```python
"""Static susceptibilities of a biased tunnelling dipole (two-level system).

H = (bias*sz + tunnel*sx)/2 - f*sz, with f = p*F (dipole p, field F), hbar = 1.
gap E = sqrt(bias^2 + tunnel^2), thermal energy kT.  Results under test, per p^2:
  isolated (Kubo)  K = 2 tunnel^2 tanh(E/2kT) / E^3
  population term  D = (bias/E)^2 / (kT cosh(E/2kT)^2)
  isothermal       K + D
Energies are in micro-eV, so K and D are in 1/micro-eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

sz = np.array([[1.0, 0.0], [0.0, -1.0]])
sx = np.array([[0.0, 1.0], [1.0, 0.0]])


def hamiltonian(bias, tunnel, f=0.0):
    return 0.5 * (bias * sz + tunnel * sx) - f * sz


def level_weights(H, kT):
    levels, states = np.linalg.eigh(H)
    weights = np.exp(-(levels - levels[0]) / kT)
    return weights / weights.sum(), states


def gibbs(H, kT):
    weights, states = level_weights(H, kT)
    return (states * weights) @ states.conj().T


def moment(rho):
    return np.trace(rho @ sz).real


def isolated_formula(bias, tunnel, kT):
    gap = np.hypot(bias, tunnel)
    return 2 * tunnel**2 * np.tanh(gap / (2 * kT)) / gap**3


def population_formula(bias, tunnel, kT):
    gap = np.hypot(bias, tunnel)
    return (bias / gap)**2 / (kT * np.cosh(gap / (2 * kT))**2)


def isothermal_slope(bias, tunnel, kT):
    """Finite difference of the Gibbs average at fixed temperature."""
    h = 1e-4 * min(np.hypot(bias, tunnel), kT)
    up = moment(gibbs(hamiltonian(bias, tunnel, h), kT))
    down = moment(gibbs(hamiltonian(bias, tunnel, -h), kT))
    return (up - down) / (2 * h)


def canonical_correlation(bias, tunnel, kT):
    """Imaginary-time integral of the dipole correlation, by quadrature."""
    H = hamiltonian(bias, tunnel)
    rho = gibbs(H, kT)
    nodes, weights = np.polynomial.legendre.leggauss(30)
    total = 0.0
    for x, w in zip(nodes, weights):
        lam = 0.5 * (x + 1) / kT
        total += w * np.trace(rho @ expm(lam * H) @ sz @ expm(-lam * H) @ sz)
    return 0.5 * total / kT - moment(rho)**2 / kT


def evolved_dipole(H, times):
    """Heisenberg operator exp(iHt) sz exp(-iHt) for an array of times."""
    levels, states = np.linalg.eigh(H)
    phases = np.exp(1j * np.outer(times, levels))
    U = np.einsum('ij,tj,kj->tik', states, phases, states.conj())
    return U @ sz @ U.conj().transpose(0, 2, 1)


def damped_kubo(bias, tunnel, kT, s):
    """Integral of exp(-s t) i<[sz(t), sz(0)]> over positive times."""
    H = hamiltonian(bias, tunnel)
    times = np.linspace(0, 30 / s, 20001)
    dip = evolved_dipole(H, times)
    commutator = dip @ sz - sz @ dip
    response = (1j * np.einsum('ij,tji->t', gibbs(H, kT), commutator)).real
    return simpson(np.exp(-s * times) * response, x=times)


def evolve(bias, tunnel, kT, field, times, rate=None):
    """Density matrices under a field; optional relaxation to instantaneous Gibbs state."""
    def rhs(t, y):
        rho = y.reshape(2, 2)
        f = field(t)
        H = hamiltonian(bias, tunnel, f)
        change = -1j * (H @ rho - rho @ H)
        if rate is not None:
            change = change - rate(f) * (rho - gibbs(H, kT))
        return change.ravel()
    start = gibbs(hamiltonian(bias, tunnel), kT).astype(complex).ravel()
    sol = solve_ivp(rhs, (0, times[-1]), start, method='DOP853',
                    t_eval=times, rtol=1e-9, atol=1e-11)
    assert sol.success
    return sol.y.T.reshape(-1, 2, 2)


def isentropic_slope(biases, tunnel, kT):
    """Moment slope per dipole when the dipoles share a fixed total entropy."""
    def entropy(f, temp):
        total = 0.0
        for b in biases:
            w, _ = level_weights(hamiltonian(b, tunnel, f), temp)
            total -= np.sum(w * np.log(w))
        return total
    start = entropy(0.0, kT)
    h = 1e-3 * np.hypot(biases[0], tunnel)
    ends = []
    for f in (h, -h):
        temp = brentq(lambda k: entropy(f, k) - start, 0.5 * kT, 2 * kT, xtol=1e-13)
        ends.append(sum(moment(gibbs(hamiltonian(b, tunnel, f), temp)) for b in biases))
    return (ends[0] - ends[1]) / (2 * h * len(biases))


# Example parameters: round values, roughly those of defects in amorphous aluminium oxide
bias, tunnel = 30.0, 20.0            # micro-eV
dipole = 0.05                        # e nm
temperature = 0.2                    # K
relax_time = 1e-6                    # s
field_V_cm = 50.0                    # V/cm
kB = const.k / const.e * 1e6         # micro-eV per K
kT = kB * temperature
gap = np.hypot(bias, tunnel)

# Static definitions against formulas
worst_T = worst_K = worst_D = 0.0
for b, d, k in [(bias, tunnel, kT), (-12.0, 25.0, 6.0), (0.0, 20.0, 10.0), (40.0, 5.0, 30.0)]:
    E = np.hypot(b, d)
    K, D = isolated_formula(b, d, k), population_formula(b, d, k)
    slope = isothermal_slope(b, d, k)
    correlation = canonical_correlation(b, d, k)
    worst_T = max(worst_T, abs(slope / (K + D) - 1), abs(correlation / (K + D) - 1))
    slow, fast = damped_kubo(b, d, k, 0.05 * E), damped_kubo(b, d, k, 0.1 * E)
    assert abs(fast * (1 + 0.1**2) / K - 1) < 1e-5
    limit = (4 * slow - fast) / 3    # removes the quadratic error in the damping
    worst_K = max(worst_K, abs(limit / K - 1))
    # variance of the time-averaged dipole gives the part the commutator misses
    H = hamiltonian(b, d)
    rho = gibbs(H, k)
    period = np.linspace(0, 2 * np.pi / E, 64, endpoint=False)
    average_dipole = evolved_dipole(H, period).mean(axis=0)
    variance = np.trace(rho @ average_dipole @ average_dipole).real - moment(rho)**2
    worst_D = max(worst_D, abs(variance / k - D) / (K + D))
    assert abs((slope - limit) / limit - (b / d)**2 * (E / k) / np.sinh(E / k)) < 2e-4 * slope / limit
assert worst_T < 1e-6 and worst_K < 1e-4 and worst_D < 1e-9
hot = 50 * gap
assert abs(isothermal_slope(bias, tunnel, hot) * hot - 1) < 1e-3

K = isolated_formula(bias, tunnel, kT)
D = population_formula(bias, tunnel, kT)

# Slow ramp of an isolated dipole: frozen populations, isolated susceptibility
ramp_end, f_ramp = 300 / gap, 0.005 * gap
finals = []
for f in (f_ramp, -f_ramp):
    rho_end = evolve(bias, tunnel, kT, lambda t: f * np.sin(np.pi * t / (2 * ramp_end))**2,
                     np.array([0.0, ramp_end]))[-1]
    finals.append(moment(rho_end))
    start_weights, _ = level_weights(hamiltonian(bias, tunnel), kT)
    bath_weights, states = level_weights(hamiltonian(bias, tunnel, f), kT)
    ground = (states[:, 0].conj() @ rho_end @ states[:, 0]).real
    assert abs(ground - start_weights[0]) < 1e-7
    assert abs(bath_weights[0] - start_weights[0]) > 1e-4
ramp_slope = (finals[0] - finals[1]) / (2 * f_ramp)
assert abs(ramp_slope / K - 1) < 1e-3

# Sudden step of an isolated dipole: oscillation between 0 and twice the isolated value
times = np.linspace(0, 2 * np.pi / gap, 200, endpoint=False)
f_step = 1e-4 * gap
rho0 = gibbs(hamiltonian(bias, tunnel), kT)
traces = [np.einsum('ij,tji->t', rho0, evolved_dipole(hamiltonian(bias, tunnel, f), times)).real
          for f in (f_step, -f_step)]
step_response = (traces[0] - traces[1]) / (2 * f_step)
assert np.max(np.abs(step_response - K * (1 - np.cos(gap * times)))) < 1e-4 * K

# Constant entropy: single dipole against a mirror pair of opposite bias
entropy_single = isentropic_slope([bias], tunnel, kT)
entropy_pair = isentropic_slope([bias, -bias], tunnel, kT)
assert abs(entropy_single / K - 1) < 1e-4
assert abs(entropy_pair / (K + D) - 1) < 1e-4

# Bath with a field-dependent rate restores the population term at low frequency
tau = 100 / gap
f_drive = 0.002 * gap
worst_bath = 0.0
for omega_tau in (1.0, 3.0):
    omega = omega_tau / tau
    start = 16 * tau
    times = start + np.linspace(0, 2 * np.pi / omega, 400, endpoint=False)
    rhos = evolve(bias, tunnel, kT, lambda t: f_drive * np.cos(omega * t), times,
                  rate=lambda f: (1 + 5 * f / gap) / tau)
    signal = np.einsum('tij,ji->t', rhos, sz).real
    in_phase = 2 * np.mean(signal * np.cos(omega * times)) / f_drive
    out_phase = 2 * np.mean(signal * np.sin(omega * times)) / f_drive
    expected = K + D / (1 - 1j * omega_tau)
    worst_bath = max(worst_bath, abs(in_phase + 1j * out_phase - expected) / (K + D))
assert worst_bath < 2e-3

# Temperature of the largest population term
peak = minimize_scalar(lambda T: -population_formula(bias, tunnel, kB * T),
                       bounds=(0.05, 2.0), method='bounded', options={'xatol': 1e-9})
x_peak = brentq(lambda x: 2 * x * np.tanh(x) - 1, 0.1, 2)
assert abs(peak.x / (gap / (2 * kB * x_peak)) - 1) < 1e-5

# Worked example in laboratory units
scale = dipole**2 * 1e6                              # (1/micro-eV) -> e nm^2/V
to_volume = const.e * 1e-18 / (4 * np.pi * const.epsilon_0) * 1e27   # -> nm^3
F = field_V_cm * 1e-7                                # V/nm
f = dipole * F * 1e6                                 # micro-eV
weights, _ = level_weights(hamiltonian(bias, tunnel), kT)
bath_weights, field_states = level_weights(hamiltonian(bias, tunnel, f), kT)
m0 = moment(gibbs(hamiltonian(bias, tunnel), kT))
m_bath = moment(gibbs(hamiltonian(bias, tunnel, f), kT))
m_frozen = moment((field_states * weights) @ field_states.T)

print(f"bias = {bias:.1f} micro-eV, tunnel splitting = {tunnel:.1f} micro-eV")
print(f"dipole p = {dipole:.3f} e nm, temperature = {temperature:.2f} K")
print(f"thermal energy kT = {kT:.3f} micro-eV")
print(f"gap E = {gap:.3f} micro-eV")
print(f"gap frequency E/h = {gap * 1e-6 * const.e / const.h / 1e9:.3f} GHz")
print(f"E/kT = {gap / kT:.4f}")
print(f"tanh(E/2kT) = {np.tanh(gap / (2 * kT)):.4f}")
print(f"sech^2(E/2kT) = {1 / np.cosh(gap / (2 * kT))**2:.4f}")
print(f"upper-level population = {weights[1]:.4f}")
print(f"level moment size p*bias/E = {dipole * bias / gap:.5f} e nm")
print(f"transition moment size p*tunnel/E = {dipole * tunnel / gap:.5f} e nm")
print(f"equilibrium moment at zero field = {dipole * m0:.5f} e nm")
for name, value in (("isolated", K), ("population term", D), ("isothermal", K + D)):
    print(f"{name}: {value * scale:.3f} e nm^2/V = {value * scale * to_volume:.2f} nm^3")
print(f"population term / isolated = {D / K:.4f}")
print(f"population term / isothermal = {D / (K + D):.4f}")
print(f"constant entropy, single dipole: {entropy_single * scale:.3f} e nm^2/V")
print(f"constant entropy, mirror pair, per dipole: {entropy_pair * scale:.3f} e nm^2/V")
print(f"field = {field_V_cm:.0f} V/cm, bias shift 2pF = {2 * f:.3f} micro-eV")
print(f"linear induced moment, isothermal = {(K + D) * scale * F * 1e4:.3f} 1e-4 e nm")
print(f"linear induced moment, isolated = {K * scale * F * 1e4:.3f} 1e-4 e nm")
print(f"upper-population change with bath at this field = {bath_weights[1] - weights[1]:.5f}")
print("T (K): isolated, population term, isothermal (e nm^2/V)")
for T in (0.05, 0.1, 0.2, 0.4, 1.0):
    a, c = isolated_formula(bias, tunnel, kB * T), population_formula(bias, tunnel, kB * T)
    print(f"  {T:.2f}: {a * scale:.3f}, {c * scale:.3f}, {(a + c) * scale:.3f}")
print(f"population term largest at T = {peak.x:.4f} K, E/2kT = {x_peak:.4f}")
print(f"largest population term = {-peak.fun * scale:.3f} e nm^2/V")
corner = 1 / (2 * np.pi * relax_time)
print(f"relaxation time = {relax_time * 1e6:.1f} us, corner frequency = {corner / 1e3:.1f} kHz")
print("frequency (kHz): real part, loss part (e nm^2/V)")
for freq in (1e3, corner, 30e6):
    chi = (K + D / (1 - 2j * np.pi * freq * relax_time)) * scale
    print(f"  {freq / 1e3:.1f}: {chi.real:.3f}, {chi.imag:.4f}")

# Sizes of neglected effects
vib_meV, mass_u, neighbour_nm, permittivity = 10.0, 16.0, 30.0, 10.0
omega_vib = vib_meV * 1e-3 * const.e / const.hbar
well = const.e / (mass_u * const.atomic_mass * omega_vib**2) * 1e18   # e nm^2/V
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9                # V nm
shift = 4 * dipole**2 * coulomb / (permittivity * neighbour_nm**3) * 1e6
shifted = (isolated_formula(bias + shift, tunnel, kT)
           + population_formula(bias + shift, tunnel, kT))
print(f"nonlinearity at this field, isothermal = {100 * ((m_bath - m0) / ((K + D) * f) - 1):.3f} %")
print(f"nonlinearity at this field, isolated = {100 * ((m_frozen - m0) / (K * f) - 1):.3f} %")
print(f"rough vibration quantum = {vib_meV:.0f} meV, moving mass = {mass_u:.0f} u, charge = 1 e")
print(f"motion inside one well adds {well:.4f} e nm^2/V")
print(f"vibration quantum / kT = {vib_meV * 1e3 / kT:.0f}")
print(f"neighbour at {neighbour_nm:.0f} nm, rough permittivity {permittivity:.0f}: bias shift {shift:.4f} micro-eV")
print(f"neighbour changes isothermal value by {100 * (shifted / (K + D) - 1):.3f} %")
print(f"level width (hbar/tau)/E = {const.hbar / relax_time / (gap * 1e-6 * const.e):.2e}")
print(f"(h*30 MHz/E)^2 = {(const.h * 30e6 / (gap * 1e-6 * const.e))**2:.2e}")
print(f"largest relative test errors: isothermal {worst_T:.1e}, Kubo {worst_K:.1e}, bath {worst_bath:.1e}")
print("all good")
```

Output:

```
bias = 30.0 micro-eV, tunnel splitting = 20.0 micro-eV
dipole p = 0.050 e nm, temperature = 0.20 K
thermal energy kT = 17.235 micro-eV
gap E = 36.056 micro-eV
gap frequency E/h = 8.718 GHz
E/kT = 2.0920
tanh(E/2kT) = 0.7803
sech^2(E/2kT) = 0.3912
upper-level population = 0.1099
level moment size p*bias/E = 0.04160 e nm
transition moment size p*tunnel/E = 0.02774 e nm
equilibrium moment at zero field = -0.03246 e nm
isolated: 33.293 e nm^2/V = 47.94 nm^3
population term: 39.286 e nm^2/V = 56.57 nm^3
isothermal: 72.579 e nm^2/V = 104.51 nm^3
population term / isolated = 1.1800
population term / isothermal = 0.5413
constant entropy, single dipole: 33.293 e nm^2/V
constant entropy, mirror pair, per dipole: 72.579 e nm^2/V
field = 50 V/cm, bias shift 2pF = 0.500 micro-eV
linear induced moment, isothermal = 3.629 1e-4 e nm
linear induced moment, isolated = 1.665 1e-4 e nm
upper-population change with bath at this field = 0.00238
T (K): isolated, population term, isothermal (e nm^2/V)
  0.05: 42.649, 0.373, 43.022
  0.10: 41.389, 11.876, 53.265
  0.20: 33.293, 39.286, 72.579
  0.40: 20.482, 38.642, 59.124
  1.00: 8.799, 19.231, 28.029
population term largest at T = 0.2711 K, E/2kT = 0.7717
largest population term = 42.986 e nm^2/V
relaxation time = 1.0 us, corner frequency = 159.2 kHz
frequency (kHz): real part, loss part (e nm^2/V)
  1.0: 72.578, 0.2468
  159.2: 52.936, 19.6431
  30000.0: 33.294, 0.2084
nonlinearity at this field, isothermal = 0.889 %
nonlinearity at this field, isolated = 1.755 %
rough vibration quantum = 10 meV, moving mass = 16 u, charge = 1 e
motion inside one well adds 0.0261 e nm^2/V
vibration quantum / kT = 580
neighbour at 30 nm, rough permittivity 10: bias shift 0.0533 micro-eV
neighbour changes isothermal value by -0.189 %
level width (hbar/tau)/E = 1.83e-05
(h*30 MHz/E)^2 = 1.18e-05
largest relative test errors: isothermal 2.2e-09, Kubo 2.5e-05, bath 4.3e-04
all good
```
